# Exponential divergence of the thermal hardness at the neutral point: test program

```python
"""Thermal hardness of a three-state grand-canonical ensemble.

Result under test, at mean electron number equal to that of the neutral:
    eta = (d mu / d N)_T = kT * (1 + exp(gap / (2 kT)) / 2),  gap = I - A > 0
I: ionization energy, A: electron affinity, mu: chemical potential,
n: electron number minus that of the neutral, w: its mean,
q = exp(-gap / (2 kT)). Energies in eV, lengths in angstrom.
States: cation (n=-1, energy I), neutral (0, 0), anion (+1, -A).
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

mp.mp.dps = 80
K_B = mp.mpf(const.k) / mp.mpf(const.e)
HARTREE = const.physical_constants["Hartree energy in eV"][0]
ION = mp.mpf("8.0")
AFF = mp.mpf("0.4")
GAP = ION - AFF
MU0 = -(ION + AFF) / 2
STATES = [(-1, ION, 1), (0, mp.mpf(0), 1), (1, -AFF, 1)]


def moments(mu, kT, states=STATES):
    """Mean and variance of n from the explicit sum over states."""
    weights = [g * mp.exp(-(e - mu * n) / kT) for n, e, g in states]
    total = mp.fsum(weights)
    mean = mp.fsum(w * s[0] for w, s in zip(weights, states)) / total
    var = mp.fsum(w * (s[0] - mean) ** 2
                  for w, s in zip(weights, states)) / total
    return mean, var


def hardness_from_sum(mu, kT, states=STATES):
    """Inverse numerical derivative of the mean number."""
    return 1 / mp.diff(lambda m: moments(m, kT, states)[0], mu)


def boltz(gap, kT):
    return mp.exp(-gap / (2 * kT))


def hardness_neutral(gap, kT, g_ratio=1):
    """g_ratio = g_neutral / sqrt(g_cation * g_anion)."""
    return kT * (1 + g_ratio / (2 * boltz(gap, kT)))


def hardness_at_number(w, gap, kT):
    q = boltz(gap, kT)
    r = mp.sqrt(w**2 + 4 * q**2 * (1 - w**2))
    return kT * (1 + r) / (r * (1 - w**2))


def hardness_at_offset(delta, gap, kT):
    q, c = boltz(gap, kT), mp.cosh(delta / kT)
    return kT * (1 + 2 * q * c) ** 2 / (2 * q * (c + 2 * q))


def constrained_minimum(w, kT):
    """Minimum free energy at fixed mean n, and its mean energy.
    The search runs over the total ion probability; mu is never used."""
    def energy(s):
        return ION * (s - w) / 2 - AFF * (s + w) / 2

    def free(s):
        probs = [(s - w) / 2, 1 - s, (s + w) / 2]
        return energy(s) + kT * mp.fsum(p * mp.log(p) for p in probs)

    low, high = abs(w), mp.mpf(1)
    for _ in range(150):
        third = (high - low) / 3
        a, b = low + third, high - third
        if free(a) < free(b):
            high = b
        else:
            low = a
    s = (low + high) / 2
    return free(s), energy(s)


def rel(a, b):
    return abs(a / b - 1)


# Neutral-point chemical potential and hardness from explicit sums
for temp in (500, 2000, 10000):
    kT = K_B * temp
    assert abs(moments(MU0, kT)[0]) < mp.mpf(10) ** -60
    direct = hardness_from_sum(MU0, kT)
    assert rel(direct, hardness_neutral(GAP, kT)) < 1e-12
    assert rel(direct, kT / moments(MU0, kT)[1]) < 1e-12

# Curvatures from constrained minimization, at and off the neutral point
kT = mp.mpf(1)
step = mp.mpf("1e-4")
for w in (mp.mpf(0), mp.mpf("0.3")):
    trio = [constrained_minimum(w + j * step, kT) for j in (-1, 0, 1)]
    curv_f, curv_e = [(trio[0][j] - 2 * trio[1][j] + trio[2][j]) / step**2
                      for j in (0, 1)]
    assert rel(curv_f, hardness_at_number(w, GAP, kT)) < 1e-4
    if w == 0:
        assert rel(curv_f, hardness_neutral(GAP, kT)) < 1e-4
        assert rel(curv_e, GAP / (4 * boltz(GAP, kT))) < 1e-4

# Hardness against reservoir offset
for delta in (mp.mpf("0.5"), mp.mpf("3.5")):
    kT = mp.mpf("0.5")
    assert rel(hardness_from_sum(MU0 + delta, kT),
               hardness_at_offset(delta, GAP, kT)) < 1e-12


def mu_for_number(w, kT, guess, states=STATES):
    return mp.findroot(lambda m: moments(m, kT, states)[0] - w,
                       (guess - mp.mpf("0.01"), guess + mp.mpf("0.015")))


# Peak area equals the change of mu; at low temperature it is the gap
half = mp.mpf("0.5")
kT = mp.mpf("0.5")
jump = mu_for_number(half, kT, -AFF) - mu_for_number(-half, kT, -ION)
grid = np.concatenate([-np.geomspace(0.5, 1e-4, 1500), [0.0],
                       np.geomspace(1e-4, 0.5, 1500)])
q_f = float(boltz(GAP, kT))
root = np.sqrt(grid**2 + 4 * q_f**2 * (1 - grid**2))
curve = float(kT) * (1 + root) / (root * (1 - grid**2))
area = float(np.sum((curve[1:] + curve[:-1]) * np.diff(grid)) / 2)
assert abs(area / float(jump) - 1) < 1e-4
T_USE = 500
kT_use = K_B * T_USE
jump_use = (mu_for_number(half, kT_use, -AFF)
            - mu_for_number(-half, kT_use, -ION))
assert abs(jump_use - GAP) < 1e-12

# Half-height of the peak, from the explicit variance
q_use = boltz(GAP, kT_use)
var_use = moments(MU0, kT_use)[1]
mu_half = mp.findroot(
    lambda m: moments(m, kT_use)[1] / var_use - 2,
    (MU0 + mp.mpf("1.2") * kT_use, MU0 + mp.mpf("1.4") * kT_use))
w_half = moments(mu_half, kT_use)[0]
assert rel(w_half, 2 * mp.sqrt(3) * q_use) < 1e-12

# Exponential slope in inverse temperature
kT_near = K_B * (T_USE + 10)
eta_use = hardness_from_sum(MU0, kT_use)
eta_near = hardness_from_sum(MU0, kT_near)
slope = (mp.log(eta_use / kT_use) - mp.log(eta_near / kT_near)) / (
    1 / kT_use - 1 / kT_near)
assert rel(slope, GAP / 2) < 1e-12
assert rel(eta_use, kT_use / (2 * q_use)) < 1e-12

# Minimum of the hardness as a function of temperature
search = minimize_scalar(
    lambda t: float(t / moments(MU0, mp.mpf(t))[1]),
    bounds=(0.5, 10), method="bounded", options={"xatol": 1e-8})
kT_min = GAP / (2 * (1 + mp.lambertw(2 / mp.e).real))
assert abs(search.x / float(kT_min) - 1) < 1e-5

# Need for a positive gap
flat = [(-1, mp.mpf(1), 1), (0, mp.mpf(0), 1), (1, mp.mpf(-1), 1)]
inverted = [(-1, mp.mpf(1), 1), (0, mp.mpf(0), 1), (1, mp.mpf(-2), 1)]
kT = mp.mpf("0.05")
ratio_flat = hardness_from_sum(mp.mpf(-1), kT, flat) / kT
ratio_inv = hardness_from_sum(mp.mpf("-1.5"), kT, inverted) / kT
assert abs(ratio_flat - 1.5) < 1e-12
assert abs(ratio_inv - 1) < 1e-3

# Degeneracies, including unequal ones
kT = mp.mpf("0.5")
for g_cat, g_neu, g_an in ((2, 1, 2), (2, 1, 3), (1, 4, 3)):
    deg = [(-1, ION, g_cat), (0, mp.mpf(0), g_neu), (1, -AFF, g_an)]
    mu_deg = mu_for_number(0, kT, MU0, deg)
    g_ratio = g_neu / mp.sqrt(g_cat * g_an)
    assert rel(hardness_from_sum(mu_deg, kT, deg),
               hardness_neutral(GAP, kT, g_ratio)) < 1e-12

# Multiply charged states: added variance relative to the singly charged
ION2, AFF2 = mp.mpf(13), mp.mpf(-4)


def multiple_charge_share(kT):
    extra = mp.exp(-(ION2 - AFF) / kT) + mp.exp(-(ION - AFF2) / kT)
    return 2 * extra / boltz(GAP, kT)


five = STATES + [(-2, ION + ION2, 1), (2, -AFF - AFF2, 1)]
added = moments(MU0, kT, five)[1] / moments(MU0, kT)[1] - 1
assert rel(added, multiple_charge_share(kT)) < 0.01

# Image stabilization at a perfect metal plane, from the image force
coulomb = mp.mpf(const.e / (4 * np.pi * const.epsilon_0) * 1e10)
distance = mp.mpf(5)
image = coulomb / (4 * distance)
work = mp.quad(lambda z: coulomb / (2 * z) ** 2, [distance, 50, mp.inf])
assert rel(work, image) < 1e-10

# Lorentzian tail of a level coupled to a discretized wide band
spacing, width_test, level = 0.04, 0.05, float(GAP / 2)
band = np.linspace(-20, 20, 1001)
ham = np.diag(np.append(band, level))
ham[-1, :-1] = ham[:-1, -1] = np.sqrt(width_test * spacing / np.pi)
values, vectors = np.linalg.eigh(ham)
mid = int(np.argmin(abs(values)))
density = vectors[-1, mid] ** 2 / ((values[mid + 1] - values[mid - 1]) / 2)
tail = width_test / np.pi / ((values[mid] - level) ** 2 + width_test**2)
assert abs(density / tail - 1) < 0.01

# Two independent spinless levels in a wide metallic band: number at T = 0
width = mp.mpf("1e-6")


def number_hybrid(mu):
    return (mp.atan((mu + ION) / width) + mp.atan((mu + AFF) / width)) / mp.pi


eta_hybrid = mp.pi * GAP**2 / (8 * width)
assert rel(1 / mp.diff(number_hybrid, MU0), eta_hybrid) < 1e-10
T_cross = brentq(lambda t: float(mp.log(
    hardness_neutral(GAP, K_B * t) / eta_hybrid)), 500, 10000)


def show(label, value, unit="", digits=5):
    print(f"{label}: {float(value):.{digits}g} {unit}".rstrip())


show("Ionization energy I", ION, "eV")
show("Electron affinity A", AFF, "eV")
show("Gap I-A", GAP, "eV")
show("Neutral-point chemical potential", MU0, "eV")
print("T (K) | kT (eV) | q | Var(n) | eta (eV) | d2E/dN2 (eV)")
for temp in (500, 1000, 2000, 4000, 10000):
    kT = K_B * temp
    row = (kT, boltz(GAP, kT), moments(MU0, kT)[1],
           hardness_from_sum(MU0, kT), GAP / (4 * boltz(GAP, kT)))
    print(temp, "|", " | ".join(f"{float(x):.4e}" for x in row))
show("eta at 500 K", eta_use / HARTREE, "hartree")
show("Slope of ln(eta/kT) against 1/kT near 500 K", slope, "eV")
show("Number offset at half peak height, 500 K", w_half, "electrons")
show("Change of mu from n=-1/2 to n=+1/2, 500 K", jump_use, "eV")
for w in ("0.001", "0.01", "0.1"):
    show(f"eta at mean n = {w}, 500 K",
         hardness_at_number(mp.mpf(w), GAP, kT_use), "eV")
show("Temperature of minimum eta", kT_min / K_B, "K")
show("Minimum eta", hardness_neutral(GAP, kT_min), "eV")
show("eta/kT for zero gap", ratio_flat)
show("eta/kT for gap -1 eV at kT 0.05 eV", ratio_inv)
print("Neglected effects at 500 K (factor = changed eta / ideal eta)")
ideal = hardness_neutral(GAP, kT_use)
show("Factor, both ions spin doublets",
     hardness_neutral(GAP, kT_use, half) / ideal)
excited = mp.mpf("0.1")
g_ion = 2 * (1 + mp.exp(-excited / kT_use))
show("Assumed excited doublet in each ion", excited, "eV")
show("Factor, doublet ions with that excited doublet",
     hardness_neutral(GAP, kT_use, 1 / g_ion) / ideal)
triplet = mp.mpf(3)
show("Assumed triplet energy of the neutral", triplet, "eV")
show("Triplet weight relative to neutral ground state",
     3 * mp.exp(-triplet / kT_use))
show("Assumed second ionization energy", ION2, "eV")
show("Assumed second electron affinity", AFF2, "eV")
show("Relative variance added by multiple charges",
     multiple_charge_share(kT_use))
relax = mp.mpf("0.3")
show("Assumed nuclear relaxation energy per ion", relax, "eV")
show("Factor, nuclear relaxation",
     hardness_neutral(GAP - 2 * relax, kT_use) / ideal)
show("Assumed distance from metal image plane", distance, "angstrom")
show("Image stabilization per ion", image, "eV")
show("Gap with image stabilization", GAP - 2 * image, "eV")
show("Factor, image stabilization",
     hardness_neutral(GAP - 2 * image, kT_use) / ideal)
offset = mp.mpf("0.5")
show("Assumed reservoir offset from midgap", offset, "eV")
show("Factor, reservoir offset",
     hardness_at_offset(offset, GAP, kT_use) / ideal)
show("Assumed hybridization half-width", width, "eV")
show("Limit of eta as T goes to 0, hybridized with a metal", eta_hybrid, "eV")
show("Temperature where ideal eta equals that limit", T_cross, "K")
show("Half-width whose limit equals ideal eta at 500 K",
     mp.pi * GAP**2 / (8 * ideal), "eV")
print("all assertions hold")
```

It prints:

```
Ionization energy I: 8 eV
Electron affinity A: 0.4 eV
Gap I-A: 7.6 eV
Neutral-point chemical potential: -4.2 eV
T (K) | kT (eV) | q | Var(n) | eta (eV) | d2E/dN2 (eV)
500 | 4.3087e-02 | 4.9852e-39 | 9.9705e-39 | 4.3214e+36 | 3.8113e+38
1000 | 8.6173e-02 | 7.0606e-20 | 1.4121e-19 | 6.1024e+17 | 2.6910e+19
2000 | 1.7235e-01 | 2.6572e-10 | 5.3144e-10 | 3.2430e+08 | 7.1504e+09
4000 | 3.4469e-01 | 1.6301e-05 | 3.2601e-05 | 1.0573e+04 | 1.1656e+05
10000 | 8.6173e-01 | 1.2159e-02 | 2.3740e-02 | 3.6299e+01 | 1.5627e+02
eta at 500 K: 1.5881e+35 hartree
Slope of ln(eta/kT) against 1/kT near 500 K: 3.8 eV
Number offset at half peak height, 500 K: 1.7269e-38 electrons
Change of mu from n=-1/2 to n=+1/2, 500 K: 7.6 eV
eta at mean n = 0.001, 500 K: 43.13 eV
eta at mean n = 0.01, 500 K: 4.3522 eV
eta at mean n = 0.1, 500 K: 0.47874 eV
Temperature of minimum eta: 30140 K
Minimum eta: 8.2064 eV
eta/kT for zero gap: 1.5
eta/kT for gap -1 eV at kT 0.05 eV: 1
Neglected effects at 500 K (factor = changed eta / ideal eta)
Factor, both ions spin doublets: 0.5
Assumed excited doublet in each ion: 0.1 eV
Factor, doublet ions with that excited doublet: 0.4553
Assumed triplet energy of the neutral: 3 eV
Triplet weight relative to neutral ground state: 1.7316e-30
Assumed second ionization energy: 13 eV
Assumed second electron affinity: -4 eV
Relative variance added by multiple charges: 4.4532e-83
Assumed nuclear relaxation energy per ion: 0.3 eV
Factor, nuclear relaxation: 0.00094653
Assumed distance from metal image plane: 5 angstrom
Image stabilization per ion: 0.71998 eV
Gap with image stabilization: 6.16 eV
Factor, image stabilization: 5.5322e-08
Assumed reservoir offset from midgap: 0.5 eV
Factor, reservoir offset: 1.825e-05
Assumed hybridization half-width: 1e-06 eV
Limit of eta as T goes to 0, hybridized with a metal: 2.2682e+07 eV
Temperature where ideal eta equals that limit: 2290.4 K
Half-width whose limit equals ideal eta at 500 K: 5.2488e-36 eV
all assertions hold
```
